# Valley folding and defect gaps in graphene supercells: test program

```python
# RESULT UNDER TEST
# Graphene pi model, hopping -t, one defect per n x n cell, half filling.
# K and K' both fold to Gamma only if 3 divides n. If the six bonds of one
# hexagon change from -t to -t+d, the gap is 6|d|/n^2 to first order in d/t
# when 3 divides n, and zero otherwise. Valley mixing within one sublattice
# gives by itself no gap at first order.
# Symbols: a lattice constant, v = sqrt(3) a t/2 (hbar = 1), U site energy,
# s change of the six bonds leaving the hexagon, q reduced supercell k.
# Lattice vectors a1, a2 enclose 60 degrees; hexagon centres are lattice points.
# Energies in eV, lengths in angstrom.
import numpy as np
from scipy import constants
from scipy.optimize import minimize

t = 2.7
a = 2.46
v = np.sqrt(3) * a * t / 2
STEPS = ((0, 0), (1, 0), (0, 1))   # A in cell R bonds to B in cell R - step
GAMMA = (0.0, 0.0)
CORNER = (1 / 3, -1 / 3)


def make_cell(n, bonds=None, sites=None, second=0.0):
    """List all hoppings of the supercell, including boundary crossings."""
    changes = {}
    for (x, y, j), value in (bonds or {}).items():
        key = (x % n, y % n, j)
        changes[key] = changes.get(key, 0.0) + value
    entries = []
    for x in range(n):
        for y in range(n):
            here = 2 * (x * n + y)
            for j, (dx, dy) in enumerate(STEPS):
                p, r = x - dx, y - dy
                there = 2 * ((p % n) * n + r % n) + 1
                amp = -t + changes.get((x, y, j), 0.0)
                entries.append((here, there, p // n, r // n, amp))
            if second:
                for dx, dy in ((1, 0), (0, 1), (1, -1)):
                    p, r = x + dx, y + dy
                    there = 2 * ((p % n) * n + r % n)
                    for sub in (0, 1):
                        entries.append((here + sub, there + sub,
                                        p // n, r // n, second))
    diagonal = np.zeros(2 * n * n)
    for (x, y, sub), value in (sites or {}).items():
        diagonal[2 * ((x % n) * n + y % n) + sub] += value
    table = np.array(entries)
    return (n, table[:, 0].astype(int), table[:, 1].astype(int),
            table[:, 2], table[:, 3], table[:, 4], diagonal)


def matrix(cell, q):
    n, row, col, sx, sy, amp, diagonal = cell
    h = np.zeros((2 * n * n, 2 * n * n), complex)
    np.add.at(h, (row, col), amp * np.exp(2j * np.pi * (q[0]*sx + q[1]*sy)))
    return h + h.conj().T + np.diag(diagonal)


def levels(cell, q):
    return np.linalg.eigvalsh(matrix(cell, q))


def direct_gap(cell, q):
    e = levels(cell, q)
    filled = cell[0]**2
    return e[filled] - e[filled - 1]


def band_gap(cell, mesh=6):
    """Lowest empty minus highest filled level over the whole k mesh."""
    top, bottom = -np.inf, np.inf
    filled = cell[0]**2
    for i in range(mesh):
        for j in range(mesh):
            e = levels(cell, (i / mesh, j / mesh))
            top = max(top, e[filled - 1])
            bottom = min(bottom, e[filled])
    return bottom - top


def zero_count(cell, q):
    return int(np.sum(np.abs(levels(cell, q)) < 1e-9))


def hexagon(d, s=0.0, centres=((0, 0),)):
    """Bond changes: d on the hexagon, s on the six bonds leaving it."""
    ring = ((0, 0, 1), (0, 0, 2), (-1, 0, 0), (-1, 0, 2),
            (0, -1, 0), (0, -1, 1))
    outer = ((0, 0, 0), (-1, 0, 1), (0, -1, 2), (-1, -1, 0),
             (1, -1, 1), (-1, 1, 2))
    result = {}
    for cx, cy in centres:
        for group, value in ((ring, d), (outer, s)):
            for x, y, j in group:
                key = (x + cx, y + cy, j)
                result[key] = result.get(key, 0.0) + value
    return result


def hexagon_sites(U):
    return {key: U for key in ((0, 0, 0), (-1, 0, 0), (0, -1, 0),
                               (-1, -1, 1), (0, -1, 1), (-1, 0, 1))}


def k_length(q, n):
    return (4 * np.pi / (np.sqrt(3) * a * n)
            * np.sqrt(q[0]**2 + q[1]**2 - q[0] * q[1]))


def find_touching(cell, start, size):
    start = np.array(start)
    simplex = np.array([start, start + [size, 0], start + [0, size]])
    found = minimize(lambda q: (1e3 * direct_gap(cell, q))**2, start,
                     method="Nelder-Mead",
                     options=dict(initial_simplex=simplex, xatol=1e-8,
                                  fatol=1e-10, maxiter=400))
    return direct_gap(cell, found.x), found.x


# Folding, found by counting zero modes of the clean supercell.
folding = {}
for n in range(3, 10):
    clean = make_cell(n)
    folding[n] = (zero_count(clean, GAMMA), zero_count(clean, CORNER))
    assert folding[n] == ((4, 0) if n % 3 == 0 else (0, 2))

# Defect matrix between the four folded Dirac states.
def project(n, bonds):
    change = matrix(make_cell(n, bonds), GAMMA) - matrix(make_cell(n), GAMMA)
    x, y = np.divmod(np.arange(n * n), n)
    wave = np.exp(2j * np.pi * (x - y) / 3) / n
    states = np.zeros((2 * n * n, 4), complex)
    states[0::2, 0] = wave
    states[1::2, 1] = wave
    states[0::2, 2] = wave.conj()
    states[1::2, 3] = wave.conj()
    assert np.allclose(matrix(make_cell(n), GAMMA) @ states, 0, atol=1e-10)
    return states.conj().T @ change @ states

small = 0.02
m = project(6, hexagon(small))
assert np.allclose(m[:2, :2], 0, atol=1e-12)
assert abs(m[0, 2]) < 1e-12 and abs(m[1, 3]) < 1e-12
assert np.allclose([abs(m[0, 3]), abs(m[1, 2])], 3 * small / 36)

# Matrices that anticommute with both terms of the Dirac Hamiltonian.
pauli = [np.eye(2), np.array([[0, 1], [1, 0]]),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
terms = [np.kron(pauli[3], pauli[1]), np.kron(pauli[0], pauli[2])]
masses = []
for i in (1, 2):
    for j in range(4):
        trial = np.kron(pauli[i], pauli[j])
        if all(np.allclose(trial @ h + h @ trial, 0) for h in terms):
            masses.append((i, j))
assert masses == [(1, 1), (2, 1)]

# Small-defect gap, outer bonds, and massive dispersion.
small_gap = band_gap(make_cell(6, hexagon(small)))
assert abs(small_gap / (6 * small / 36) - 1) < 0.02  # higher order in d/t
outer_test = band_gap(make_cell(6, hexagon(0.02, -0.01)))
assert abs(outer_test / (6 * 0.04 / 36) - 1) < 0.03
q_test = (0.002, 0.0007)
energy = direct_gap(make_cell(6, hexagon(0.05)), q_test) / 2
expected = np.hypot(v * k_length(q_test, 6), 3 * 0.05 / 36)
assert abs(energy / expected - 1) < 0.03

# A 4 x 4 defect array stays gapless when described in a 12 x 12 cell.
array = [(4 * i, 4 * j) for i in range(3) for j in range(3)]
nine = hexagon(0.5, centres=array)
array_gap = direct_gap(make_cell(12, nine), GAMMA)
assert array_gap < 1e-9
assert np.max(np.abs(project(12, nine)[:2, 2:])) < 1e-12

# Three defects: equal phases add, three different phases cancel.
same = make_cell(9, hexagon(0.05, centres=((0, 0), (4, 1), (1, 4))))
mixed = make_cell(9, hexagon(0.05, centres=((0, 0), (4, 0), (1, 5))))
same_gap, mixed_gap = direct_gap(same, GAMMA), direct_gap(mixed, GAMMA)
assert abs(same_gap / (18 * 0.05 / 81) - 1) < 0.05
assert mixed_gap < 0.1 * same_gap

# One site potential.
U = 0.2
site6 = make_cell(6, sites={(0, 0, 0): U})
site5 = make_cell(5, sites={(0, 0, 0): U})
site_modes = zero_count(site6, GAMMA)
site5_gap = band_gap(site5)
assert site_modes == 3 and direct_gap(site6, GAMMA) < 1e-9
assert abs(site5_gap / (U / 25) - 1) < 0.02

# Equal potentials on neighbouring A and B atoms: split at Gamma, no gap.
pair = make_cell(6, sites={(0, 0, 0): U, (0, 0, 1): U})
pair_gamma = direct_gap(pair, GAMMA)
assert abs(pair_gamma / (2 * U / 36) - 1) < 0.05
trials = [find_touching(pair, (0.002*np.cos(x), 0.002*np.sin(x)), 0.0005)
          for x in np.arange(6) * np.pi / 6]
pair_min, pair_q = min(trials, key=lambda item: item[0])
pair_k = k_length(pair_q, 6)
assert pair_min < 1e-6
assert abs(pair_k / (U / (36 * v)) - 1) < 0.1

# One changed bond.
bond_modes = zero_count(make_cell(6, {(0, 0, 0): 0.1}), GAMMA)
assert bond_modes == 2
bond_min, bond_q = find_touching(make_cell(5, {(0, 0, 0): 0.1}),
                                 CORNER, 0.001)
bond_k = k_length(bond_q - np.array(CORNER), 5)
assert bond_min < 1e-6
assert abs(bond_k / (0.1 / (25 * v)) - 1) < 0.05

# Potential on all six hexagon atoms: quadratic gap.
ring_gap = band_gap(make_cell(6, sites=hexagon_sites(0.4)))
ring_half = band_gap(make_cell(6, sites=hexagon_sites(0.2)))
assert ring_half > 1e-5 and abs(ring_gap / ring_half / 4 - 1) < 0.1

# Gamma-only spacing of clean cells.
def clean_spacing(n):
    x, y = np.meshgrid(np.arange(n) / n, np.arange(n) / n)
    return 2 * t * np.min(np.abs(1 + np.exp(-2j*np.pi*x)
                                 + np.exp(-2j*np.pi*y)))

for n in (100, 101):
    assert abs(clean_spacing(n) * np.sqrt(3)*n / (4*np.pi*t) - 1) < 0.03
gamma_only = {n: direct_gap(make_cell(n), GAMMA) for n in (4, 5, 6, 7, 8)}
for n in gamma_only:
    assert abs(gamma_only[n] - clean_spacing(n)) < 1e-9

# Worked example and neglected effects.
d = 0.5
gaps = {n: band_gap(make_cell(n, hexagon(d)))
        for n in (3, 4, 5, 6, 7, 8, 9, 12)}
for n, gap in gaps.items():
    if n % 3:
        assert abs(gap) < 1e-9
    else:
        assert abs(gap / (6 * d / n**2) - 1) < 0.3  # d/t is not very small
assert abs(gaps[12] * 144 / (gaps[6] * 36) - 1) < 0.05
mesh_shift = band_gap(make_cell(6, hexagon(d)), 12) - gaps[6]
assert abs(mesh_shift) < 1e-9
t2, s, U_ring, spin_orbit = 0.1, -0.1, 0.5, 5e-5
with_t2 = band_gap(make_cell(6, hexagon(d), second=t2))
with_outer = band_gap(make_cell(6, hexagon(d, s)))
with_sites = band_gap(make_cell(6, hexagon(d), hexagon_sites(U_ring)))
thermal = constants.k * 300 / constants.e
hartree = constants.physical_constants["Hartree energy in eV"][0]

print(f"hopping t = {t:.2f} eV; lattice constant a = {a:.2f} angstrom")
print(f"hbar v = {v:.3f} eV angstrom; hexagon bond change d = {d:.2f} eV")
print("Clean cell: zero modes at Gamma, at one zone corner")
for n, (at_gamma, at_corner) in folding.items():
    print(f"  n={n}: {at_gamma}, {at_corner}")
print("Hexagon defect: computed gap, 6d/n^2 if 3 divides n else 0 (eV)")
for n, gap in gaps.items():
    law = 6 * d / n**2 if n % 3 == 0 else 0.0
    print(f"  n={n}: {abs(gap):.5f}, {law:.5f}")
print(f"n=6 gap / first-order law = {gaps[6] / (6*d/36):.4f}")
print(f"n=6 gap = {gaps[6] / hartree:.6f} hartree")
print(f"n=6 mesh 6x6 to 12x12 shift = {abs(mesh_shift):.1e} eV")
print(f"d={small} eV, n=6: gap / law = {small_gap / (6*small/36):.4f}")
print(f"4x4 array in 12x12 cell: gap = {array_gap:.1e} eV")
print("Three hexagons, n=9, d=0.05 eV: Gamma splitting")
print(f"  equal phases {same_gap:.6f} eV; mixed {mixed_gap:.6f} eV")
print(f"One site, U={U} eV: n=6 zero modes at Gamma = {site_modes}")
print(f"  n=5 gap = {site5_gap:.6f} eV; U/n^2 = {U/25:.6f} eV")
print(f"A-B pair, U={U} eV, n=6: Gamma splitting {pair_gamma:.6f} eV")
print(f"  smallest direct gap {pair_min:.1e} eV")
print(f"  touching at |k| = {pair_k:.6f} 1/angstrom")
print(f"  predicted |k| = {U/(36*v):.6f} 1/angstrom")
print(f"One bond, d=0.1 eV: n=6 zero modes at Gamma = {bond_modes}")
print(f"  n=5 Dirac point shift = {bond_k:.6f} 1/angstrom")
print(f"  predicted shift = {0.1/(25*v):.6f} 1/angstrom")
print("Six-site potential, n=6: gap at U=0.2 and 0.4 eV")
print(f"  {ring_half:.6f} eV, {ring_gap:.6f} eV")
print("Clean cell, Gamma-only level spacing (eV)")
print("  " + "; ".join(f"n={n}: {abs(g):.3f}" for n, g in gamma_only.items()))
print("Neglected effects for the n=6 example")
print(f"  second-neighbour hopping {t2} eV: gap {with_t2:.5f} eV")
print(f"  outer bonds changed by {s} eV: gap {with_outer:.5f} eV")
print(f"  hexagon site energy {U_ring} eV: gap {with_sites:.5f} eV")
print(f"  thermal energy at 300 K = {thermal:.5f} eV")
print(f"  rough spin-orbit scale = {spin_orbit:.5f} eV")
print("all good")
```

It prints:

```
hopping t = 2.70 eV; lattice constant a = 2.46 angstrom
hbar v = 5.752 eV angstrom; hexagon bond change d = 0.50 eV
Clean cell: zero modes at Gamma, at one zone corner
  n=3: 4, 0
  n=4: 0, 2
  n=5: 0, 2
  n=6: 4, 0
  n=7: 0, 2
  n=8: 0, 2
  n=9: 4, 0
Hexagon defect: computed gap, 6d/n^2 if 3 divides n else 0 (eV)
  n=3: 0.35428, 0.33333
  n=4: 0.00000, 0.00000
  n=5: 0.00000, 0.00000
  n=6: 0.09253, 0.08333
  n=7: 0.00000, 0.00000
  n=8: 0.00000, 0.00000
  n=9: 0.04146, 0.03704
  n=12: 0.02339, 0.02083
n=6 gap / first-order law = 1.1103
n=6 gap = 0.003400 hartree
n=6 mesh 6x6 to 12x12 shift = 0.0e+00 eV
d=0.02 eV, n=6: gap / law = 1.0041
4x4 array in 12x12 cell: gap = 1.5e-15 eV
Three hexagons, n=9, d=0.05 eV: Gamma splitting
  equal phases 0.011218 eV; mixed 0.000008 eV
One site, U=0.2 eV: n=6 zero modes at Gamma = 3
  n=5 gap = 0.007999 eV; U/n^2 = 0.008000 eV
A-B pair, U=0.2 eV, n=6: Gamma splitting 0.010856 eV
  smallest direct gap 5.2e-09 eV
  touching at |k| = 0.000966 1/angstrom
  predicted |k| = 0.000966 1/angstrom
One bond, d=0.1 eV: n=6 zero modes at Gamma = 2
  n=5 Dirac point shift = 0.000704 1/angstrom
  predicted shift = 0.000695 1/angstrom
Six-site potential, n=6: gap at U=0.2 and 0.4 eV
  0.001353 eV, 0.005425 eV
Clean cell, Gamma-only level spacing (eV)
  n=4: 5.400; n=5: 3.337; n=6: 0.000; n=7: 2.997; n=8: 2.237
Neglected effects for the n=6 example
  second-neighbour hopping 0.1 eV: gap 0.09256 eV
  outer bonds changed by -0.1 eV: gap 0.12619 eV
  hexagon site energy 0.5 eV: gap 0.10336 eV
  thermal energy at 300 K = 0.02585 eV
  rough spin-orbit scale = 0.00005 eV
all good
```
